# Bruggeman Conductivity of an Equal Mixture with a Contrast of One Hundred: a numerical check

```python
"""Bruggeman conductivity of an equal two-phase mixture in three dimensions.

Result under test: for conductivities s1=1, s2=0.01 and fractions 1/2, 1/2,
sum_i f_i (s_i-s)/(s_i+2s) = 0 has the single positive root s = 0.271.
s is the effective conductivity; f_i are volume fractions.
Independent roads: finite-volume sphere fields and random resistor networks.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.sparse import csr_matrix
from scipy.sparse.linalg import cg
from scipy.special import expit


def bruggeman(s1, s2, f1=0.5):
    b = (3*f1 - 1)*s1 + (3*(1 - f1) - 1)*s2
    return (b + np.sqrt(b*b + 8*s1*s2))/4


def sphere_response(core, shell, outside, core_radius=0.5, contact=0.0):
    """Inner field and minus the dipole per unit far field; outer sphere radius is 1.

    The potential is -f(r) cos(theta); f is found by flux balance in shells.
    contact is resistance times area at the outer surface of the sphere.
    """
    n_in, n_out = 300, 1500
    faces = np.concatenate((np.linspace(0, core_radius, n_in + 1),
                            np.linspace(core_radius, 1, n_in + 1)[1:],
                            np.linspace(1, 4, n_out + 1)[1:]))
    width = np.diff(faces)
    centre = (faces[1:] + faces[:-1])/2
    sigma = np.repeat([core, shell, outside], [n_in, n_in, n_out])
    half = width/(2*sigma)
    resistance = half[:-1] + half[1:]
    resistance[2*n_in - 1] += contact
    link = faces[1:-1]**2/resistance
    edge = faces[-1]**2/half[-1]
    diagonal = 2*sigma*width
    diagonal[:-1] += link
    diagonal[1:] += link
    diagonal[-1] += edge
    bands = np.zeros((3, len(width)))
    bands[0, 1:] = -link
    bands[1] = diagonal
    bands[2, :-1] = -link
    rhs = np.zeros(len(width))
    rhs[-1] = edge*faces[-1]
    f = solve_banded((1, 1), bands, rhs)
    pick = [2*n_in + n_out//3, len(width) - 1]
    r = centre[pick]
    far, dipole = np.linalg.solve(np.column_stack((r, r**-2)), f[pick])
    return f[0]/centre[0]/far, dipole/far


def network(shape, open_surface, rng, s1, s2):
    """Conductivity along the last axis; half of all bonds are good."""
    index = np.arange(np.prod(shape)).reshape(shape)
    tails, heads, drive = [], [], []
    for axis in range(3):
        if axis == 0 and open_surface:
            a, b = index[:-1].ravel(), index[1:].ravel()
        else:
            a, b = index.ravel(), np.roll(index, -1, axis).ravel()
        tails.append(a)
        heads.append(b)
        drive.append(np.full(a.size, float(axis == 2)))
    a, b = np.concatenate(tails), np.concatenate(heads)
    drive = np.concatenate(drive)
    g = np.full(a.size, s2)
    g[:a.size//2] = s1
    rng.shuffle(g)
    rows = np.arange(a.size)
    difference = csr_matrix(
        (np.concatenate((np.ones(a.size), -np.ones(a.size))),
         (np.concatenate((rows, rows)), np.concatenate((a, b)))),
        shape=(a.size, index.size))
    weighted = difference.multiply(g[:, None]).tocsr()
    matrix = (difference.T @ weighted).tocsr()
    u, status = cg(matrix, -(difference.T @ (g*drive)), maxiter=5000)
    assert status == 0
    return np.sum(g*(drive + difference @ u)**2)/index.size


s1, s2, f1 = 1.0, 0.01, 0.5
s = bruggeman(s1, s2)
b = (s1 + s2)/2
negative_root = (b - np.sqrt(b*b + 8*s1*s2))/4

# Fields and dipoles of single grains against the boundary-value solution.
fields, dipoles = [], []
for grain in (s1, s2):
    field, dipole = sphere_response(grain, grain, s)
    assert abs(field - 3*s/(grain + 2*s)) < 1e-3
    assert abs(dipole + (grain - s)/(grain + 2*s)) < 1e-3
    fields.append(field)
    dipoles.append(dipole)
assert abs(np.mean(fields) - 1) < 1e-3
assert abs((s1*fields[0] + s2*fields[1])/2 - s) < 1e-3


def mean_dipole(medium, fraction):
    return (fraction*sphere_response(s1, s1, medium)[1]
            + (1 - fraction)*sphere_response(s2, s2, medium)[1])


numerical_roots = {}
for fraction in (0.3, 0.45, 0.5, 0.55):
    root = brentq(mean_dipole, s2, s1, args=(fraction,), xtol=1e-9)
    numerical_roots[fraction] = root
    assert abs(root - bruggeman(s1, s2, fraction)) < 1e-3
assert abs(s - 0.271) < 0.0005 and negative_root < 0
assert abs(brentq(lambda x: 4*x*x - 1.01*x - 0.02, 0, 1) - s) < 1e-10

# Coated spheres realizing the isotropic bounds must have no outside dipole.
lower = s2 + f1/(1/(s1 - s2) + (1 - f1)/(3*s2))
upper = s1 + (1 - f1)/(1/(s2 - s1) + f1/(3*s1))
radius = 0.5**(1/3)
assert abs(sphere_response(s1, s2, lower, radius)[1]) < 1e-3
assert abs(sphere_response(s2, s1, upper, radius)[1]) < 1e-3
assert lower < s < upper

# A resistive skin with resistance-area product R/s1 halves grain conductivity.
skin_field, skin_dipole = sphere_response(s1, s1, s, contact=1.0)
assert abs(skin_dipole + (s1/2 - s)/(s1/2 + 2*s)) < 1e-3
contact_result = bruggeman(s1/2, s2)

# Direct Kirchhoff solutions, with statistical and effective-medium errors.
rng = np.random.default_rng(7)
bulk = np.array([network((20, 20, 20), False, rng, s1, s2)
                 for _ in range(6)])
film = np.array([network((10, 24, 24), True, rng, s1, s2)
                 for _ in range(6)])
single = np.array([network((1, 80, 80), True, rng, s1, s2)
                   for _ in range(6)])
assert abs(bulk.mean() - s) < 0.02
assert abs(single.mean() - np.sqrt(s1*s2)) < 0.015

# Rough indium-oxide-film example; calculations below use SI units.
good, poor = 1.0e4, 1.0e2                    # S/m
mobility_good, mobility_poor = 20e-4, 5e-4   # m^2/(V s)
grain_radius, thickness = 50e-9, 1000e-9    # m
temperature, mass_ratio, permittivity = 300.0, 0.3, 9.0
effective = bruggeman(good, poor)
sheet_resistance = 1/(effective*thickness)
gaussian = effective/(4*np.pi*const.epsilon_0)
n_good = good/(const.e*mobility_good)
n_poor = poor/(const.e*mobility_poor)
fermi_wave = (3*np.pi**2*n_good)**(1/3)
free_path = const.hbar*fermi_wave*mobility_good/const.e
contact_limit = grain_radius/good

# Electron transfer: eta is (Fermi level - band edge)/(k T).
thermal = const.k*temperature
states = 2*(mass_ratio*const.m_e*thermal/(2*np.pi*const.hbar**2))**1.5
length = np.sqrt(permittivity*const.epsilon_0*thermal/(const.e**2*states))
t = np.linspace(0, 8, 161)
dt = t[1] - t[0]


def density(eta):
    p = expit(np.asarray(eta)[..., None] - t**2)
    return 4/np.sqrt(np.pi)*dt*np.sum(t**2*p, axis=-1)


def density_slope(eta):
    p = expit(np.asarray(eta)[..., None] - t**2)
    return 4/np.sqrt(np.pi)*dt*np.sum(t**2*p*(1 - p), axis=-1)


def pressure(eta):
    p = expit(np.asarray(eta)[..., None] - t**2)
    return 8/(3*np.sqrt(np.pi))*dt*np.sum(t**4*p, axis=-1)


d1, d2 = n_good/states, n_poor/states
eta1 = brentq(lambda x: float(density(x)) - d1, -20, 25)
eta2 = brentq(lambda x: float(density(x)) - d2, -20, 25)
surface = (pressure(eta2) - pressure(eta1) + d1*eta1 - d2*eta2)/(d1 - d2)
transfer_formula = np.sqrt(2*(pressure(surface) - pressure(eta2)
                              - d2*(surface - eta2)))

cells, step = 2000, 0.02
left = np.arange(cells) < cells//2
donors = np.where(left, d1, d2)
eta = np.where(left, eta1, eta2).astype(float)
for _ in range(50):
    padded = np.concatenate(([eta1], eta, [eta2]))
    residual = np.diff(padded, 2)/step**2 - density(eta) + donors
    bands = np.full((3, cells), 1/step**2)
    bands[1] = -2/step**2 - density_slope(eta)
    change = solve_banded((1, 1), bands, -residual)
    eta += change
    if np.max(abs(change)) < 1e-9:
        break
assert np.max(abs(change)) < 1e-9
transfer_grid = step*np.sum((density(eta) - donors)[~left])
assert abs(transfer_grid/transfer_formula - 1) < 0.01
transfer = transfer_grid*length*states
density_shift = 3*transfer/grain_radius
assert density_shift < n_good
good_shifted = const.e*mobility_good*(n_good - density_shift)
poor_shifted = const.e*mobility_poor*(n_poor + density_shift)
transfer_result = bruggeman(good_shifted, poor_shifted)

print(f"phase conductivities: {s1:.2f}, {s2:.2f} (relative)")
print(f"good-phase volume fraction: {f1:.2f}")
print(f"linear coefficient b: {b:.4f} (relative)")
print(f"square root in solution: {np.sqrt(b*b + 8*s1*s2):.6f} (relative)")
print(f"Bruggeman positive root: {s:.6f} (relative)")
print(f"rejected negative root: {negative_root:.6f} (relative)")
print(f"root from numerical dipoles: {numerical_roots[0.5]:.6f} (relative)")
print(f"field in good grain / mean field: {fields[0]:.4f}")
print(f"field in poor grain / mean field: {fields[1]:.4f}")
print(f"minus good-grain dipole / (E R^3): {dipoles[0]:.4f}")
print(f"minus poor-grain dipole / (E R^3): {dipoles[1]:.4f}")
print(f"root with insulating poor phase: {bruggeman(s1, 0):.4f} (relative)")
print(f"isotropic lower bound: {lower:.4f} (relative)")
print(f"isotropic upper bound: {upper:.4f} (relative)")
for name, data in (("bulk", bulk), ("10-layer", film), ("1-layer", single)):
    error = data.std(ddof=1)/np.sqrt(len(data))
    print(f"{name} network: {data.mean():.4f} +/- {error:.4f} (relative)")
print(f"10-layer / bulk network: {film.mean()/bulk.mean():.3f}")
print(f"root at good fraction 0.45: {bruggeman(s1, s2, .45):.4f} (relative)")
print(f"root at good fraction 0.55: {bruggeman(s1, s2, .55):.4f} (relative)")
print(f"example good phase: {good/100:.1f} S/cm")
print(f"example poor phase: {poor/100:.1f} S/cm")
print(f"grain diameter: {2*grain_radius*1e9:.0f} nm")
print(f"film thickness: {thickness*1e9:.0f} nm")
print(f"temperature: {temperature:.0f} K")
print(f"effective conductivity: {effective/100:.2f} S/cm")
print(f"Gaussian conductivity: {gaussian:.3e} s^-1")
print(f"sheet resistance: {sheet_resistance:.1f} ohm per square")
print(f"good-phase mobility: {mobility_good*1e4:.1f} cm2/Vs")
print(f"poor-phase mobility: {mobility_poor*1e4:.1f} cm2/Vs")
print(f"effective mass / electron mass: {mass_ratio:.2f}")
print(f"relative permittivity: {permittivity:.1f}")
print(f"good-phase electron density: {n_good/1e6:.3e} cm^-3")
print(f"poor-phase electron density: {n_poor/1e6:.3e} cm^-3")
print(f"good-phase Fermi level above band edge: {eta1:.2f} kT")
print(f"poor-phase Fermi level above band edge: {eta2:.2f} kT")
print(f"good-phase mean free path: {free_path*1e9:.2f} nm")
print(f"mean free path / grain diameter: {free_path/(2*grain_radius):.4f}")
print(f"contact halving good grains: {contact_limit*1e4:.2e} ohm cm2")
print(f"conductivity with that contact: {contact_result*good/100:.2f} S/cm")
print(f"transferred electrons: {transfer/1e4:.3e} cm^-2")
print(f"mean density shift: {density_shift/1e6:.3e} cm^-3")
print(f"good phase after evenly spread transfer: {good_shifted/100:.2f} S/cm")
print(f"poor phase after evenly spread transfer: {poor_shifted/100:.2f} S/cm")
print(f"film after evenly spread transfer: {transfer_result/100:.2f} S/cm")
print(f"change for evenly spread transfer: {100*(transfer_result/effective - 1):.1f} percent")
print("finished without a failed check")
```

Running it gives:

```
phase conductivities: 1.00, 0.01 (relative)
good-phase volume fraction: 0.50
linear coefficient b: 0.5050 (relative)
square root in solution: 0.578813 (relative)
Bruggeman positive root: 0.270953 (relative)
rejected negative root: -0.018453 (relative)
root from numerical dipoles: 0.270953 (relative)
field in good grain / mean field: 0.5272
field in poor grain / mean field: 1.4728
minus good-grain dipole / (E R^3): -0.4728
minus poor-grain dipole / (E R^3): 0.4728
root with insulating poor phase: 0.2500 (relative)
isotropic lower bound: 0.0383 (relative)
isotropic upper bound: 0.4072 (relative)
bulk network: 0.2745 +/- 0.0020 (relative)
10-layer network: 0.2588 +/- 0.0011 (relative)
1-layer network: 0.0993 +/- 0.0023 (relative)
10-layer / bulk network: 0.943
root at good fraction 0.45: 0.2029 (relative)
root at good fraction 0.55: 0.3414 (relative)
example good phase: 100.0 S/cm
example poor phase: 1.0 S/cm
grain diameter: 100 nm
film thickness: 1000 nm
temperature: 300 K
effective conductivity: 27.10 S/cm
Gaussian conductivity: 2.435e+13 s^-1
sheet resistance: 369.1 ohm per square
good-phase mobility: 20.0 cm2/Vs
poor-phase mobility: 5.0 cm2/Vs
effective mass / electron mass: 0.30
relative permittivity: 9.0
good-phase electron density: 3.121e+19 cm^-3
poor-phase electron density: 1.248e+18 cm^-3
good-phase Fermi level above band edge: 4.47 kT
poor-phase Fermi level above band edge: -1.09 kT
good-phase mean free path: 1.28 nm
mean free path / grain diameter: 0.0128
contact halving good grains: 5.00e-08 ohm cm2
conductivity with that contact: 14.48 S/cm
transferred electrons: 2.123e+12 cm^-2
mean density shift: 1.274e+18 cm^-3
good phase after evenly spread transfer: 95.92 S/cm
poor phase after evenly spread transfer: 2.02 S/cm
film after evenly spread transfer: 27.95 S/cm
change for evenly spread transfer: 3.2 percent
finished without a failed check
```
